# Does one ppm of dopant gas give one ppm in film?

**Question**

I am trying to understand doping during low-pressure growth of GaAs. Suppose gallium arrives as triethylgallium, silicon as silane, and arsenic is supplied in excess. The chamber contains one silane molecule per million triethylgallium molecules. The gas is replaced so quickly that the growing film hardly changes its composition.

Each silane molecule carries one silicon atom and each triethylgallium molecule one gallium atom. Should the film then contain one silicon atom per million gallium atoms? If not, where does the rest of the silicon go, and would the ratio be copied if both molecules reacted equally readily?

**Answer**

The film does not sample the gas by taking a volume of it and freezing it. It collects those molecules that strike the surface and react there. Two rates therefore matter: how often each kind of molecule strikes, and how often a strike leads to reaction. Neither need be the same for the two gases. If the chamber walls are inert, whatever does not react leaves through the pump. With fast gas replacement that is most of both gases: in the example below about 97.6 % of the triethylgallium and 99.9 % of the silane. The film is poor in silicon because it captures a smaller share of the silane than of the triethylgallium.

**Counting the impacts**

Let $n$ be the number density of one kind of molecule, $m$ its mass, and $T$ the gas temperature written as a thermal energy. The algebra is in atomic units; for numbers in kelvin, $T$ is replaced by $k_BT$. I assume a dilute gas with the same temperature for both species and no preferred direction of motion. I also assume that collisions between molecules are rare over distances comparable with the wafer, so molecules reach the surface with the velocities they had in the chamber.

Let $v$ be the velocity component towards the surface. Its Maxwell distribution is

$$
g(v)=\sqrt{\frac{m}{2\pi T}}\;e^{-mv^2/2T}.
$$

In a short time $dt$, a molecule with $v>0$ reaches the surface if it starts within a distance $v\,dt$. Per unit area, the number of arrivals with velocity between $v$ and $v+dv$ is thus $n\,g(v)\,v\,dv\,dt$. Dividing by $dt$ and adding all positive velocities gives the impact flux

$$
J=n\int_0^\infty v\,g(v)\,dv
=n\sqrt{\frac{m}{2\pi T}}\int_0^\infty v\,e^{-mv^2/2T}\,dv .
$$

The last integrand is the derivative of $-(T/m)e^{-mv^2/2T}$, so the integral equals $T/m$. Hence

$$
J=n\sqrt{\frac{m}{2\pi T}}\,\frac{T}{m}=nc,
\qquad c=\sqrt{\frac{T}{2\pi m}} .
$$

The quantity $c$ has the dimension of a speed. At equal density and temperature, light molecules strike more often because they move faster.

**From impacts to the film**

Let $s$ be the probability that an impact ends in reaction, averaged over the molecules that actually strike. The reacted flux is then $F=snc$. This $s$ may depend on surface temperature and on what covers the surface. The dopant is assumed too scarce to change either probability, and every reacted gallium or silicon atom is assumed to stay in the film.

Use subscripts $d$ for dopant and $h$ for host. During steady growth, the atom ratio $R$ in the film is the ratio of the two reacted fluxes:

$$
R=\frac{F_d}{F_h}
=\frac{s_dn_dc_d}{s_hn_hc_h}
=\frac{n_d}{n_h}\,\frac{s_d}{s_h}\,
\sqrt{\frac{T/(2\pi m_d)}{T/(2\pi m_h)}} .
$$

The common factor $T/(2\pi)$ cancels. Because $c$ contains the inverse square root of the mass, the host mass ends up on top:

$$
R=r\kappa,\qquad
\kappa=\frac{s_d}{s_h}\sqrt{\frac{m_h}{m_d}} .
$$

Here $r$ is the gas ratio $n_d/n_h$ that the chamber would have if the surface were inert. With negligible depletion, it is also the ratio during growth.

Equal reaction probabilities do not copy the gas ratio unless the masses are equal too. Setting $R=r$ requires $\kappa=1$, or

$$
s_d=s_h\sqrt{\frac{m_d}{m_h}} .
$$

A light dopant molecule must react less readily per impact, by just enough to offset its more frequent impacts.

If a dopant molecule delivered two atoms instead of one, its reacted flux would count twice and $R$ would double. If some reacted dopant later left the surface, $R$ would be multiplied by the fraction retained. Dopant temporarily stored on the surface is a different matter: it delays incorporation, but once the stored amount is steady, atoms enter the film as fast as they react.

**Numbers for GaAs**

Take triethylgallium at $1.0\times10^{-5}$ Torr, a gas temperature of 300 K and a surface temperature of 800 K. The molecular masses are 156.91 u for triethylgallium and 32.12 u for silane. I choose $s_h=0.50$ and $s_d=0.01$ as round model parameters, representing an alkyl that reacts readily and a silane that reacts poorly. They are not measured probabilities.

The impact speeds are $c_h=50.3$ m/s and $c_d=111.2$ m/s. Since the density of an ideal gas is pressure divided by thermal energy, the host impact flux is

$$
J_h=\frac{p_hc_h}{k_BT}
=1.62\times10^{15}\ \mathrm{cm^{-2}\,s^{-1}} .
$$

For silane at one ppm of the host density, the flux is

$$
J_d=10^{-6}\,\frac{111.2}{50.3}\,J_h
=3.58\times10^{9}\ \mathrm{cm^{-2}\,s^{-1}} .
$$

The impacts are already in the ratio 2.21 ppm, before any reaction is considered. Half of the host impacts react, but only one silane impact in a hundred does:

$$
R=\frac{0.01\times3.58\times10^9}{0.50\times1.62\times10^{15}}
=4.42\times10^{-8}=0.0442\ \mathrm{ppm}.
$$

The separate factors show why:

$$
\kappa=\frac{0.01}{0.50}\sqrt{\frac{156.91}{32.12}}
=0.0200\times2.210=0.0442 .
$$

The mass difference raises the silicon content by a factor of 2.21, while the difference in reactivity lowers it by a factor of 50.

To turn this ratio into a density, count the gallium sites. The cubic cell of GaAs has side $a=0.565$ nm and contains four gallium atoms, so

$$
N=\frac{4}{a^3}=2.218\times10^{22}\ \mathrm{cm^{-3}} .
$$

The silicon density is $RN=9.8\times10^{14}\ \mathrm{cm^{-3}}$. Copying the gas ratio would have predicted $2.22\times10^{16}\ \mathrm{cm^{-3}}$. These are counts of silicon atoms, not of free electrons: silicon on a gallium site acts as a donor, but on an arsenic site it acts as an acceptor.

The same fluxes give the growth speed. A film growing at speed $w$ needs $Nw$ gallium atoms per area and time, and this must equal $s_hJ_h$:

$$
w=\frac{s_hJ_h}{N}
=\frac{0.50\times1.619\times10^{15}}{2.218\times10^{22}}\ \mathrm{cm/s}
=21.9\ \mathrm{nm/min}.
$$

For 1 ppm of silicon in the film, with the probabilities held fixed, the gas must contain $1/\kappa=22.6$ ppm of silane relative to triethylgallium. Alternatively, 1 ppm in the gas would be copied if the silane probability were $0.50/2.210=0.226$. It would still be less reactive per impact than the host.

These ratios were tested by placing equal numbers of the two molecules at random in a layer above a surface, giving them Maxwell velocities at 300 K, and counting impacts and reactions. With the probabilities above, the simulated $\kappa$ was 0.0436, with a relative counting error of 1.3 %; the formula gives 0.0442. With equal probabilities the simulation gave 2.207, against 2.210 from the formula. With the silane probability set to the matching value, it gave 0.999, against 1.

**What "negligible depletion" requires**

Let molecules of species $i$ enter a well-mixed chamber at rate $Q_i$. The pump removes them at rate $S_in_i$, where $S_i$ is the pumping speed, a volume per time. A wafer of area $A$ removes them at rate $s_ic_iAn_i$. In the steady state,

$$
Q_i=n_i(S_i+s_ic_iA).
$$

With an inert surface the second term is absent, and the density is $n_i^0=Q_i/S_i$. Dividing the balance by $S_i$ gives

$$
n_i=\frac{n_i^0}{1+u_i},\qquad
u_i=\frac{s_ic_iA}{S_i} .
$$

The number $u_i$ compares uptake by the film with removal by the pump. Since $r=n_d^0/n_h^0$, the film ratio becomes

$$
R=\frac{s_dc_dn_d}{s_hc_hn_h}
=r\kappa\,\frac{1+u_h}{1+u_d}.
$$

The simple result $R=r\kappa$ holds when both $u_h$ and $u_d$ are small compared with one. It also holds if the two happen to be equal, because both gases are then depleted by the same factor. For a wafer 50 mm across and a pumping speed of 2000 L/s for both gases, $u_h=0.0247$ and $u_d=0.00109$. The correction is

$$
\frac{1+0.0247}{1+0.00109}=1.0236 .
$$

Depletion therefore raises the film ratio by about 2.4 % relative to the simple result. It does so because the film removes a larger share of the host than of the dopant, leaving the gas slightly richer in silane.

**When the supply ratio is copied**

The intuition behind your question does have a domain of validity. The fraction of supplied molecules that ends in the film is

$$
f_i=\frac{s_ic_iAn_i}{Q_i}
=\frac{s_ic_iA}{S_i+s_ic_iA}
=\frac{u_i}{1+u_i},
$$

and so

$$
R=\frac{Q_d}{Q_h}\,\frac{f_d}{f_h}.
$$

If both $u_d$ and $u_h$ are much larger than one, both fractions approach one. Almost every supplied atom is then in the film, and conservation of atoms forces $R$ towards the feed ratio $Q_d/Q_h$. A poorly reacting molecule simply strikes the surface many times before it reacts.

This limit was tested by integrating the chamber balance in time with the pumping speed reduced to 0.001 L/s and everything else unchanged. The film-to-feed ratio came out as 0.9996, despite the fifty-fold difference in reaction probability. Such a pumping speed is a mathematical limit here, not a proposal for a reactor.

Between the limits, take equal pumping speeds for the two gases. Then $Q_d/Q_h=r$ and $u_d=\kappa u_h$, so

$$
\frac{R}{r}=\kappa\,\frac{1+u_h}{1+\kappa u_h}.
$$

Its derivative with respect to $u_h$, at fixed $\kappa$, is

$$
\kappa\,\frac{(1+\kappa u_h)-\kappa(1+u_h)}{(1+\kappa u_h)^2}
=\frac{\kappa(1-\kappa)}{(1+\kappa u_h)^2}.
$$

For $\kappa<1$ this is positive. As depletion grows, $R/r$ climbs steadily from $\kappa$ to 1. For small $\kappa$ there is also a middle range in which $u_h\gg1$ but $u_d\ll1$. There $f_h\approx1$ and $f_d\approx u_d$, so $R\approx r\,u_d$: the host is nearly used up, while most of the dopant still escapes. For the example's $\kappa=0.044$ this range is narrow: the approximation is close near $u_h\approx5$, where $f_h=0.83$, but $R/r$ lies 38 % above $u_d$ at $u_h=2$ and 24 % below it at $u_h=10$.

**Gas ratio or feed ratio?**

The ratio set by flow controllers is $Q_d/Q_h$, whereas $r$ refers to densities in the chamber. With an inert surface,

$$
r=\frac{n_d^0}{n_h^0}=\frac{Q_d}{Q_h}\,\frac{S_h}{S_d}.
$$

They agree if both gases have the same pumping speed. Suppose instead that the pump behaves as an opening of area $B$ from which no molecule returns. Then $S_i=c_iB$, because every molecule striking the opening is lost. The lighter gas is pumped faster, and $S_h/S_d=c_h/c_d=\sqrt{m_d/m_h}$. With negligible depletion,

$$
R=\frac{Q_d}{Q_h}\sqrt{\frac{m_d}{m_h}}\;
\frac{s_d}{s_h}\sqrt{\frac{m_h}{m_d}}
=\frac{Q_d}{Q_h}\,\frac{s_d}{s_h}.
$$

The mass factor cancels relative to the feed. Silane strikes more often per molecule present, but each molecule also stays in the chamber for a shorter time. For an opening that pumps triethylgallium at 2000 L/s, following the molecules through successive wall impacts gives a film-to-feed ratio of 0.0205. This is the probability ratio 0.0200 with a small correction for depletion. A quoted "ppm in the gas" therefore needs a statement of where it is measured.

**How this compares with real growth**

The pressures and temperatures are rough typical values for chemical beam epitaxy of GaAs, and a growth speed of 21.9 nm/min, about 1.3 µm per hour, is ordinary for that method. The silicon density is low for a deliberately doped layer, so unintended impurities could matter electrically. The least certain input is $s_d$: within this model the silicon content is proportional to it, so a tenfold smaller probability means tenfold less silicon. The chosen 0.01 could be wrong by orders of magnitude for a real surface, so the calculated silicon density illustrates the method and does not predict the doping of a particular reactor. Real equipment also breaks the assumption of an isotropic gas, since the source gases arrive as beams. If both beams have the same shape and deliver the same fraction of their molecules to the wafer, and molecules returning from the walls are ignored, the impact fluxes are in the feed ratio. The film-to-feed ratio is then $s_d/s_h=0.020$, against 0.044 for the isotropic gas with equal pumping speeds. The returning molecules are not negligible, however. At 2000 L/s each supplied molecule strikes the wafer from the background about $c_iA/S_i$ times, which is 0.11 for silane and 0.049 for triethylgallium. If the beams deliver 5 % of their molecules directly and both gases are pumped equally fast, the ratio is about 0.033. If triethylgallium instead sticks to cold walls while silane returns, it is about 0.064. The real value therefore depends on the walls and the pump.

Other neglected effects can be sized for the same example:

- **Gas collisions.** At a total pressure of $1.0\times10^{-4}$ Torr, with an assumed molecular diameter of 0.5 nm, the mean free path is about 280 mm. This estimate takes the collision partners to be similar in mass. It scales as the inverse square of the diameter, and triethylgallium is probably larger than 0.5 nm; a diameter of 0.63 nm would give about 180 mm. It exceeds the 50 mm wafer diameter, so collisions close to the wafer are infrequent, though not absent. In a background of mostly hydrogen at the same pressure and with the same assumed diameter, triethylgallium would collide after about 45 mm, but one elastic collision with so light a partner would typically change its velocity by only about a fifth of its speed. Silane, being lighter, would be deflected more.
- **Gallium evaporation.** An assumed gallium vapour pressure of $10^{-9}$ Torr at 800 K gives an evaporation flux of about 0.02 % of the deposited gallium flux. Its effect on the ratio is negligible here.
- **Surface temperature.** Suppose the silane probability varies near 800 K with an apparent activation energy of 1.0 eV, and the host probability stays fixed. A surface 10 K hotter then takes up about 20 % more silicon. The assumed energy describes only the local temperature dependence: a single barrier of 1.0 eV to be overcome on each impact would give a probability far below 0.01. This is a much larger effect than depletion in the example.

At higher pressures, frequent collisions can make diffusion to the surface the bottleneck. A simple model has a stagnant layer of thickness $\delta$ with diffusion coefficient $D_i$, density $n_i^b$ at its outer edge and $n_i^s$ at the surface. For $s_i\ll1$, equating diffusion to reaction gives

$$
\frac{D_i(n_i^b-n_i^s)}{\delta}=s_ic_in_i^s
\quad\Longrightarrow\quad
n_i^s=\frac{n_i^b}{1+s_ic_i\delta/D_i}.
$$

The host in the example, with $s_h=0.50$, does not meet the condition $s_i\ll1$; for it the reacted flux is about 1.3 times $s_ic_in_i^s$, roughly as if $s_i$ were replaced by $s_i/(1-s_i/2)$. Fast pumping alone is then not enough: unless $s_ic_i\delta/D_i$ is small for both gases, or happens to be equal for them, the composition at the surface differs from that of the main gas. Where diffusion limits both species, their fluxes approach $D_in_i^b/\delta$. The reaction probabilities drop out, and the film ratio tends to $(n_d^b/n_h^b)(D_d/D_h)$. Even then, copying the gas ratio requires equal diffusion coefficients.

So for your chamber, the 1 ppm fixes the relative number of molecules available. The film composition also depends on how often they strike and react. The numerical output below lists the main values used here.

## Computed results

```
INPUTS
dopant/host ratio in gas: 1.00 ppm
reaction probability, triethylgallium: 0.50
reaction probability, silane: 0.01
molecular mass, triethylgallium: 156.91 u
molecular mass, silane: 32.12 u
gas temperature: 300 K
surface temperature: 800 K
triethylgallium pressure: 1.0e-05 Torr
total pressure: 1.0e-04 Torr
GaAs lattice constant: 0.565 nm
wafer diameter: 50 mm
pumping speed: 2000 L/s
RESULTS
impact speed c, triethylgallium: 50.3 m/s
impact speed c, silane: 111.2 m/s
triethylgallium impact flux: 1.619e+15 cm^-2 s^-1
silane impact flux: 3.579e+09 cm^-2 s^-1
Ga site density: 2.218e+22 cm^-3
growth speed: 21.9 nm/min
mass factor: 2.210
probability factor: 0.0200
film ratio / gas ratio: 0.0442
film ratio: 0.0442 ppm
silicon density in film: 9.80e+14 cm^-3
silicon density if ratio were copied: 2.22e+16 cm^-3
gas ratio needed for 1 ppm in film: 22.6 ppm
silane probability that would copy the ratio: 0.226
SIMULATION OF IMPACTS
simulated film ratio / gas ratio: 0.0436
its relative counting error: 1.3 %
simulated scale, equal probabilities: 2.207
simulated scale, matching probability: 0.999
NEGLECTED EFFECTS AND LIMITS
uptake/pumping u, triethylgallium: 0.0247
uptake/pumping u, silane: 0.00109
film ratio change by depletion: 2.36 %
pumping speed in full-depletion test: 0.001 L/s
film/feed ratio near full depletion: 0.9996
film/feed ratio, pump as simple opening: 0.0205
assumed molecule diameter: 0.5 nm
mean free path: 280 mm
assumed Ga vapour pressure: 1e-09 Torr
Ga evaporation / Ga deposition: 0.0184 %
assumed silane activation energy: 1.0 eV
silicon uptake change for +10 K: 20 %
```
